# Effectiveness of a porous slab with gas films on both faces: verification in Python

```python
"""
Result under test: for a first-order reaction in a porous slab fed through
equal gas films on both faces,
    1/eta0 = 1/eta + phi^2/Bi,   eta = tanh(phi)/phi,
    phi^2 = k L^2/D,   Bi = kg L/D,   L = HALF the slab thickness.
k: rate constant per total volume (1/s); D: effective diffusivity (m^2/s);
kg: film coefficient (m/s); eta, eta0: mean rate divided by the rate at the
surface and at the bulk gas concentration. Internal units are SI.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def eta_inner(phi):
    return np.tanh(phi) / phi


def eta_overall(phi, biot):
    return 1 / (1 / eta_inner(phi) + phi**2 / biot)


def whole_slab(thickness, k, D, kg_left, kg_right, n=4000):
    """Finite volumes over the whole slab; bulk concentration is 1.
    Returns the cell concentrations and the right-hand surface value."""
    h = thickness / n

    def face(kg):
        return 0.0 if kg == 0 else 1 / (h / (2 * D) + 1 / kg)

    left, right = face(kg_left), face(kg_right)
    band = np.zeros((3, n))
    band[0, 1:] = -D / h
    band[2, :-1] = -D / h
    band[1] = 2 * D / h + k * h
    band[1, 0] = D / h + left + k * h
    band[1, -1] = D / h + right + k * h
    source = np.zeros(n)
    source[0], source[-1] = left, right
    c = solve_banded((1, 1), band, source)
    surface = 1 - right * (1 - c[-1]) / kg_right if kg_right else c[-1]
    return c, surface


def shooting(phi, biot, order=1, swell=0.0, molecular_share=0.0, inhibit=0.0):
    """Overall effectiveness for nonlinear cases, by shooting from mid-plane.
    swell: extra moles made per mole consumed, times bulk mole fraction.
    inhibit: rate is divided by 1 + inhibit*(1-u), u = c/c_bulk."""
    def slope(x, state):
        u, flux = state
        rate = u**order / (1 + inhibit * max(1 - u, 0.0))
        return [flux * (1 + molecular_share * swell * u), phi**2 * rate]

    def end(u_mid):
        sol = solve_ivp(slope, (0, 1), [u_mid, 0.0], rtol=1e-9, atol=1e-12)
        return sol.y[:, -1]

    def mismatch(u_mid):
        u, flux = end(u_mid)
        if swell > 0:
            drive = np.log((1 + swell) / (1 + swell * u)) / swell
        else:
            drive = 1 - u
        return drive - flux / biot

    u_mid = brentq(mismatch, 1e-9, 1.0, xtol=1e-13)
    return end(u_mid)[1] / phi**2


def diffusion_operator(length, n, biot):
    """Minus second derivative; closed at 0, film at the far end."""
    h = length / n
    main = np.full(n, 2 / h**2)
    main[0] = 1 / h**2
    film = 0.0 if biot == 0 else 1 / (h / 2 + 1 / biot)
    main[-1] = 1 / h**2 + film / h
    off = np.full(n - 1, -1 / h**2)
    return diags([off, main, off], [-1, 0, 1], format="csc")


def plate_with_edges(phi, biot, aspect, edge_biot):
    nx, ny = 60, 250
    ax = diffusion_operator(1.0, nx, biot)
    ay = diffusion_operator(aspect, ny, edge_biot)
    system = kron(ax, identity(ny)) + kron(identity(nx), ay)
    system = (system + phi**2 * identity(nx * ny)).tocsc()
    deficit = spsolve(system, np.full(nx * ny, phi**2))
    return 1 - deficit.mean()


# --- Symbolic check of the complete profile and of its average
p, b, x = sp.symbols("p b x", positive=True)
profile = sp.cosh(p * x) / (sp.cosh(p) + p / b * sp.sinh(p))


def vanishes(expression):
    return sp.simplify(expression.rewrite(sp.exp)) == 0


assert vanishes(sp.diff(profile, x, 2) - p**2 * profile)
assert sp.diff(profile, x).subs(x, 0) == 0
assert vanishes((sp.diff(profile, x) - b * (1 - profile)).subs(x, 1))
average = sp.integrate(sp.cosh(p * x), (x, 0, 1))
average = average / (sp.cosh(p) + p / b * sp.sinh(p))
assert vanishes(1 / average - p * sp.cosh(p) / sp.sinh(p) - p**2 / b)

# --- Whole-slab numerical solution against the formula
half, diff_test = 0.004, 3e-4
worst = 0.0
for phi_t in (0.3, 1.0, 4.0):
    for biot_t in (0.5, 5.0, 100.0):
        k_t = phi_t**2 * diff_test / half**2
        kg_t = biot_t * diff_test / half
        c, c_surf = whole_slab(2 * half, k_t, diff_test, kg_t, kg_t)
        error = abs(c.mean() / eta_overall(phi_t, biot_t) - 1)
        worst = max(worst, error)
        middle = 0.5 * (c[len(c) // 2 - 1] + c[len(c) // 2])
        # the film must not change the shape of the profile
        assert abs(middle / c_surf * np.cosh(phi_t) - 1) < 1e-4
assert worst < 1e-5


def numerical_inverse(phi_t, biot_t):
    k_t = phi_t**2 * diff_test / half**2
    kg_t = biot_t * diff_test / half
    return 1 / whole_slab(2 * half, k_t, diff_test, kg_t, kg_t)[0].mean()


# limits of slow and fast reaction
assert abs((numerical_inverse(0.1, 2.0) - 1) / 0.01 - (1/3 + 1/2)) < 1e-3
assert abs(numerical_inverse(20.0, 5.0) / (20 + 400 / 5) - 1) < 1e-4

# --- Worked example: SiC from methyltrichlorosilane (MTS) in hydrogen
T = 1300.0
pressure, p_mts = 75 * const.torr, 7.5 * const.torr
L = 5e-3
pore, porosity, tortuosity = 20e-6, 0.5, 3.0
D_mol = 40e-4
film = 10e-3
growth = 1e-6 / const.hour
M_mts, M_hcl, M_sic, rho_sic = 0.1495, 0.0365, 0.0401, 3210.0

c_bulk = p_mts / (const.R * T)
k_wall = growth * rho_sic / M_sic / c_bulk
speed = np.sqrt(8 * const.R * T / (np.pi * M_mts))
kg = D_mol / film


def pore_state(diameter, eps):
    D_knudsen = diameter * speed / 3
    D_pore = 1 / (1 / D_knudsen + 1 / D_mol)
    D_eff = eps / tortuosity * D_pore
    area = 4 * eps / diameter
    k = k_wall * area
    return D_knudsen, D_pore, D_eff, area, k, L * np.sqrt(k / D_eff), kg * L / D_eff


D_kn, D_pore, D_eff, area, k, phi, biot = pore_state(pore, porosity)
eta, eta0 = eta_inner(phi), eta_overall(phi, biot)
c, c_surf = whole_slab(2 * L, k, D_eff, kg, kg)
eta0_num = c.mean()
assert abs(eta0_num / eta0 - 1) < 1e-5
u_surf = eta0 / eta
u_mid = u_surf / np.cosh(phi)
assert abs(c_surf - u_surf) < 1e-5
uptake = c_bulk / (1 / (eta * k * L) + 1 / kg)
assert abs(uptake / (k * L * c_bulk * eta0_num) - 1) < 1e-5

# one face sealed: the full thickness is then the proper length in both groups
sealed = whole_slab(2 * L, k, D_eff, kg, 0.0)[0].mean()
full_both = eta_overall(2 * phi, 2 * biot)
full_biot_only = eta_overall(phi, 2 * biot)
assert abs(sealed / full_both - 1) < 1e-5
assert abs(full_both / eta0_num - 1) > 0.1
assert abs(full_biot_only / eta0_num - 1) > 0.02

# --- Nonlinear kinetics: check the solver, then show loss of additivity
assert abs(shooting(phi, biot) / eta0 - 1) < 1e-6
added_second = 1 / shooting(phi, biot, order=2) - 1 / shooting(phi, 1e8, order=2)
assert added_second > 1.3 * phi**2 / biot

# --- Neglected effects
# The outflow estimate gives every gas pair the same molecular diffusivity.
# The MTS-HCl pair really diffuses several times more slowly than MTS-H2, so
# outgoing HCl holds MTS back more: eta0 is then nearer 0.39 in this example.
y_bulk = p_mts / pressure
share = (1 / D_mol) / (1 / D_mol + 1 / D_kn)
eta0_swell = shooting(phi, biot, swell=2 * y_bulk, molecular_share=share)
hcl_build = 3 * np.sqrt(M_hcl / M_mts)
eta0_inhibited = shooting(phi, biot, inhibit=1.0 * hcl_build)

late = pore_state(pore / 2, porosity / 4)
phi_late, biot_late = late[5], late[6]
eta0_late = eta_overall(phi_late, biot_late)

no_edges = plate_with_edges(phi, biot, 10.0, 0.0)
assert abs(no_edges / eta0 - 1) < 1e-3
with_edges = plate_with_edges(phi, biot, 10.0, biot)

heat, conductivity, activation = 2e5, 2.0, 2e5
dT_inside = heat * D_eff * c_bulk * (u_surf - u_mid) / conductivity
h_cell = 2 * L / len(c)
heat_flux = np.concatenate(([0.0], np.cumsum(c[len(c) // 2:])))
heat_flux *= heat * k * c_bulk * h_cell
dT_direct = trapezoid(heat_flux, dx=h_cell) / conductivity
assert abs(dT_inside / dT_direct - 1) < 1e-4
dT_face = heat * uptake / (4 * const.sigma * T**3)
k_drop = activation * (dT_inside + dT_face) / (const.R * T**2)
outer_ratio = 1 / (area * L)
diffusion_time = porosity * L**2 / D_eff
fill_time = pore / 2 / growth
assert diffusion_time < 1e-3 * fill_time

print("INPUTS (rough typical values)")
print(f"temperature = {T:.0f} K")
print(f"total pressure = {pressure/const.torr:.1f} Torr")
print(f"MTS partial pressure = {p_mts/const.torr:.1f} Torr")
print(f"half-thickness L = {L*1e3:.1f} mm")
print(f"pore diameter = {pore*1e6:.1f} um")
print(f"porosity = {porosity:.2f}, tortuosity factor = {tortuosity:.1f} (no unit)")
print(f"molecular diffusivity = {D_mol*1e4:.1f} cm2/s")
print(f"gas film thickness = {film*1e3:.1f} mm")
print(f"wall growth at bulk concentration = {growth*const.hour*1e6:.2f} um/h")
print(f"molar masses MTS, HCl, SiC = {M_mts*1e3:.1f}, {M_hcl*1e3:.1f}, {M_sic*1e3:.1f} g/mol")
print(f"SiC density = {rho_sic/1e3:.2f} g/cm3")
print("MAIN CALCULATION")
print(f"bulk MTS concentration = {c_bulk:.5f} mol/m3")
print(f"wall rate constant = {k_wall*100:.5f} cm/s")
print(f"pore wall area per volume = {area/100:.1f} 1/cm")
print(f"volume rate constant k = {k:.3f} 1/s")
print(f"mean molecular speed = {speed:.1f} m/s")
print(f"Knudsen diffusivity = {D_kn*1e4:.2f} cm2/s")
print(f"combined pore diffusivity = {D_pore*1e4:.2f} cm2/s")
print(f"effective diffusivity D = {D_eff*1e4:.4f} cm2/s")
print(f"film coefficient kg = {kg*100:.2f} cm/s")
print(f"phi = {phi:.4f}, phi^2 = {phi**2:.4f}, Bi = {biot:.4f} (no unit)")
print(f"eta = {eta:.4f}, 1/eta = {1/eta:.4f} (no unit)")
print(f"film term phi^2/Bi = {phi**2/biot:.4f} (no unit)")
print(f"eta0 formula = {eta0:.5f}, 1/eta0 = {1/eta0:.4f} (no unit)")
print(f"eta0 whole-slab numerical = {eta0_num:.5f} (no unit)")
print(f"inner resistance = {0.01/(eta*k*L):.5f} s/cm")
print(f"film resistance = {0.01/kg:.5f} s/cm")
print(f"film share of total resistance = {100*eta0*phi**2/biot:.2f} %")
print(f"uptake per face = {uptake*1e3:.3f} mmol/(m2 s)")
print(f"surface/bulk concentration = {u_surf:.4f} (no unit)")
print(f"growth at pore mouth = {u_surf*growth*const.hour*1e6:.4f} um/h")
print(f"growth at mid-plane = {u_mid*growth*const.hour*1e6:.4f} um/h")
print(f"mid-plane/surface ratio = {u_mid/u_surf:.4f} (no unit)")
print("LENGTH CONVENTION AND REACTION ORDER")
print(f"full thickness in both groups: eta0 = {full_both:.4f} (no unit)")
print(f"one face sealed, numerical: eta0 = {sealed:.4f} (no unit)")
print(f"full thickness in Bi only: eta0 = {full_biot_only:.4f} (no unit)")
print(f"second order: term added by film = {added_second:.4f} (no unit)")
print(f"largest relative error in formula scan = {worst:.1e} (no unit)")
print("NEGLECTED EFFECTS")
print(f"eta0 with outflow of products, if all gas pairs had equal diffusivity = {eta0_swell:.4f} (no unit)")
print(f"eta0 with trial HCl inhibition = {eta0_inhibited:.4f} (no unit)")
print(f"half pore diameter: phi = {phi_late:.4f}, Bi = {biot_late:.3f} (no unit)")
print(f"half pore diameter: eta0 = {eta0_late:.4f} (no unit)")
print(f"eta0 with open edges, 100 mm width = {with_edges:.4f} (no unit)")
print(f"heat inputs: {heat/1e3:.0f} kJ/mol, {conductivity:.1f} W/(m K), E = {activation/1e3:.0f} kJ/mol")
print(f"cooling inside plate = {dT_inside:.2f} K")
print(f"cooling of face = {dT_face:.2f} K")
print(f"largest drop of k by cooling = {100*k_drop:.1f} %")
print(f"outer face/pore wall area = {100*outer_ratio:.2f} %")
print(f"diffusion time = {diffusion_time:.4f} s")
print(f"pore filling time at bulk growth = {fill_time/const.hour:.1f} h")
print("PASS")
```

Output:

```
INPUTS (rough typical values)
temperature = 1300 K
total pressure = 75.0 Torr
MTS partial pressure = 7.5 Torr
half-thickness L = 5.0 mm
pore diameter = 20.0 um
porosity = 0.50, tortuosity factor = 3.0 (no unit)
molecular diffusivity = 40.0 cm2/s
gas film thickness = 10.0 mm
wall growth at bulk concentration = 1.00 um/h
molar masses MTS, HCl, SiC = 149.5, 36.5, 40.1 g/mol
SiC density = 3.21 g/cm3
MAIN CALCULATION
bulk MTS concentration = 0.09251 mol/m3
wall rate constant = 0.02404 cm/s
pore wall area per volume = 1000.0 1/cm
volume rate constant k = 24.037 1/s
mean molecular speed = 429.1 m/s
Knudsen diffusivity = 28.61 cm2/s
combined pore diffusivity = 16.68 cm2/s
effective diffusivity D = 2.7797 cm2/s
film coefficient kg = 40.00 cm/s
phi = 1.4703, phi^2 = 2.1618, Bi = 7.1950 (no unit)
eta = 0.6119, 1/eta = 1.6343 (no unit)
film term phi^2/Bi = 0.3005 (no unit)
eta0 formula = 0.51685, 1/eta0 = 1.9348 (no unit)
eta0 whole-slab numerical = 0.51685 (no unit)
inner resistance = 0.13599 s/cm
film resistance = 0.02500 s/cm
film share of total resistance = 15.53 %
uptake per face = 5.746 mmol/(m2 s)
surface/bulk concentration = 0.8447 (no unit)
growth at pore mouth = 0.8447 um/h
growth at mid-plane = 0.3688 um/h
mid-plane/surface ratio = 0.4366 (no unit)
LENGTH CONVENTION AND REACTION ORDER
full thickness in both groups: eta0 = 0.2811 (no unit)
one face sealed, numerical: eta0 = 0.2811 (no unit)
full thickness in Bi only: eta0 = 0.5604 (no unit)
second order: term added by film = 0.4690 (no unit)
largest relative error in formula scan = 4.8e-07 (no unit)
NEGLECTED EFFECTS
eta0 with outflow of products, if all gas pairs had equal diffusivity = 0.4952 (no unit)
eta0 with trial HCl inhibition = 0.4097 (no unit)
half pore diameter: phi = 2.6162, Bi = 45.560 (no unit)
half pore diameter: eta0 = 0.3578 (no unit)
eta0 with open edges, 100 mm width = 0.5353 (no unit)
heat inputs: 200 kJ/mol, 2.0 W/(m K), E = 200 kJ/mol
cooling inside plate = 1.22 K
cooling of face = 2.31 K
largest drop of k by cooling = 5.0 %
outer face/pore wall area = 0.20 %
diffusion time = 0.0450 s
pore filling time at bulk growth = 10.0 h
PASS
```
